# Regularized inversion for concentration-dependent diffusivity and its undetermined directions: test program

```python
"""Regularized inversion of a concentration-dependent diffusivity D(C).

Result under test: minimizing
    |(measured ln C - predicted ln C)/sigma|^2 + lambda * integral (m'')^2 ds,
with m = ln D and s = log10(C / cm^-3), recovers D where the profile carries
information. The Jacobian A of the weighted prediction identifies patterns v
that are weakly seen (small |A v|) or unseen (A v = 0).
Depth is in nm, time in s, D internally in nm^2/s (1 nm^2/s = 1e-14 cm^2/s).
Concentrations inside the solvers are divided by the surface concentration.
Material parameters are rough values for arsenic in silicon near 1000 C.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, solve, solve_banded
from scipy.ndimage import gaussian_filter1d
from scipy.special import erfc

SURFACE = 1e20
BACKGROUND = 1e15 / SURFACE
FLOOR = 1e17 / SURFACE
INTRINSIC = 1e19
D_NEUTRAL = 0.1
D_MINUS = 0.1
TIME = 3600.0
LENGTH = 320.0
NOISE = 0.10
TEMPERATURE = 1273.15

SPACING = 0.05
NODES = 15 + SPACING * np.arange(121)
SECOND_DIFFERENCE = np.diff(np.eye(len(NODES)), n=2, axis=0)
ROUGHNESS = SECOND_DIFFERENCE.T @ SECOND_DIFFERENCE / SPACING**3


def effective_diffusivity(conc, d0=D_NEUTRAL, dm=D_MINUS, ni=INTRINSIC):
    root = np.sqrt(conc**2 + 4 * ni**2)
    electrons = (conc + root) / 2
    return (d0 + dm * electrons / ni) * (1 + conc / root)


# Time-dependent reference, using the continuous diffusivity function.
fine_step = 0.25
fine_x = fine_step * np.arange(int(LENGTH / fine_step) + 1)


def evolve(bump_height=0.0):
    def rate(_, inner):
        c = np.concatenate(([1.0], inner, [BACKGROUND]))
        face = np.maximum((c[1:] + c[:-1]) / 2, 1e-7)
        diffusivity = effective_diffusivity(face * SURFACE)
        if bump_height:
            s = np.log10(face * SURFACE)
            diffusivity *= np.exp(bump_height * np.exp(-((s - 18.5) / 0.3)**2 / 2))
        return np.diff(diffusivity * np.diff(c)) / fine_step**2
    times = [TIME / 4, TIME / 1.01, TIME, TIME * 1.01]
    answer = solve_ivp(rate, (0, times[-1]), np.full(len(fine_x) - 2, BACKGROUND),
                       method="LSODA", t_eval=times, lband=1, uband=1,
                       rtol=1e-7, atol=1e-11)
    assert answer.success
    return np.array([np.concatenate(([1.0], col, [BACKGROUND]))
                     for col in answer.y.T])


reference = evolve()
clean = reference[2]
rng = np.random.default_rng(2718)
all_depths = np.arange(2.0, 300.0, 2.0)
all_index = np.rint(all_depths / fine_step).astype(int)
all_data = np.log(clean[all_index]) + NOISE * rng.normal(size=len(all_depths))
count = int(np.flatnonzero(all_data < np.log(FLOOR))[0])
depths, data = all_depths[:count], all_data[:count]
fine_index = all_index[:count]
clean_log = np.log(clean[fine_index])

# Similarity equation and its discrete sensitivities.
step_x = 0.5
grid = step_x * np.arange(int(LENGTH / step_x) + 1)
observed = np.rint(depths / step_x).astype(int)
drift = grid[1:-1] / (4 * TIME * step_x)


def forward(m, guess=None):
    if guess is None:
        start_d = np.exp(m[100])
        c = BACKGROUND + (1 - BACKGROUND) * erfc(grid / (2 * np.sqrt(start_d * TIME)))
        c[0], c[-1] = 1.0, BACKGROUND
    else:
        c = guess.copy()
    change = 1.0
    for _ in range(300):
        face = (c[1:] + c[:-1]) / 2
        position = (np.log10(face) + np.log10(SURFACE) - NODES[0]) / SPACING
        left_node = np.clip(np.floor(position).astype(int), 0, len(m) - 2)
        weight = np.clip(position - left_node, 0, 1)
        d = np.exp((1 - weight) * m[left_node] + weight * m[left_node + 1])
        difference = np.diff(c)
        newton = change < 0.2
        extra = 0.0
        if newton:
            slope = (m[left_node + 1] - m[left_node]) / SPACING
            extra = 0.5 * d * slope * difference / (face * np.log(10))
        right = (d + extra) / step_x**2
        left = (-d + extra) / step_x**2
        flux = d * difference / step_x**2
        residual = np.diff(flux) + drift * (c[2:] - c[:-2])
        band = np.zeros((3, len(c) - 2))
        band[0, 1:] = (right[1:] + drift)[:-1]
        band[1] = left[1:] - right[:-1]
        band[2, :-1] = (-left[:-1] - drift)[1:]
        update = solve_banded((1, 1), band, -residual)
        new = np.clip(c[1:-1] + update, BACKGROUND, 1.0)
        change = np.max(np.abs(np.log(new / c[1:-1])))
        c[1:-1] = new
        if newton and change < 1e-8:
            break
    else:
        return c, np.full(count, np.nan), np.zeros((count, len(m)))
    basis = np.zeros((len(face), len(m)))
    rows = np.arange(len(face))
    basis[rows, left_node] = 1 - weight
    basis[rows, left_node + 1] += weight
    source = -np.diff(flux[:, None] * basis, axis=0)
    sensitivity = solve_banded((1, 1), band, source)
    jacobian = sensitivity[observed - 1] / c[observed, None]
    return c, np.log(c[observed]), jacobian


def objective(m, prediction, values, lam):
    return np.sum(((values - prediction) / NOISE)**2) + lam * m @ ROUGHNESS @ m


def invert(values, lam, start, guess=None):
    m = start.copy()
    c, prediction, jac = forward(m, guess)
    assert np.all(np.isfinite(prediction))
    for _ in range(80):
        a = jac / NOISE
        hessian = a.T @ a + lam * ROUGHNESS
        gradient = a.T @ ((values - prediction) / NOISE) - lam * ROUGHNESS @ m
        update = solve(hessian, gradient, assume_a="sym")
        if abs(gradient @ update) < 1e-6:
            return m, c, prediction, jac
        scale = min(1.0, 1.0 / np.max(np.abs(update[:101])))
        old = objective(m, prediction, values, lam)
        while True:
            trial = m + scale * update
            trial_result = forward(trial, c)
            value = objective(trial, trial_result[1], values, lam)
            if np.isfinite(value) and value <= old + 1e-8 * (1 + old):
                break
            scale /= 2
            assert scale > 1e-7, "line search failed"
        m = trial
        c, prediction, jac = trial_result
    raise AssertionError("inversion did not converge")


true_m = np.log(effective_diffusivity(10**NODES))
true_c, true_prediction, true_jac = forward(true_m)
solver_error = np.max(np.abs(true_prediction - clean_log))
assert solver_error < 0.02
similarity_error = np.max(np.abs(np.log(reference[0][fine_index // 2]) - clean_log))
assert similarity_error < 0.03

# Integral inversion of the clean time-dependent profile on the grid it was
# solved on, where the differencing errors largely cancel.
area = np.zeros_like(clean)
slices = (fine_x[1:] + fine_x[:-1]) / 2 * (clean[:-1] - clean[1:])
area[:-1] = np.cumsum(slices[::-1])[::-1]
window = (clean > FLOOR) & (clean < 0.95)
integral_d = -area[window] / (2 * TIME * np.gradient(clean, fine_x)[window])
integral_error = np.max(np.abs(integral_d /
                               effective_diffusivity(clean[window] * SURFACE) - 1))
assert integral_error < 0.02
noisy_c = np.exp(data)
noisy_drop = noisy_c[:-1] - noisy_c[1:]
noisy_area = np.cumsum(((depths[1:] + depths[:-1]) / 2 * noisy_drop)[::-1])[::-1]
naive_d = noisy_area * np.diff(depths) / noisy_drop / (2 * TIME)
negative_percent = 100 * np.mean(naive_d < 0)

# Independent tests of the Jacobian and of the time and depth scalings.
uniform_response = true_jac @ np.ones(len(NODES))
time_response = np.log(reference[3] / reference[1])[fine_index] / (2 * np.log(1.01))
depth_response = -depths / 2 * np.gradient(np.log(clean), fine_x)[fine_index]
scale = np.max(np.abs(uniform_response))
assert np.max(np.abs(uniform_response - time_response)) < 0.02 * scale
assert np.max(np.abs(uniform_response - depth_response)) < 0.02 * scale
plus, minus = evolve(0.02), evolve(-0.02)
bump = np.exp(-((NODES - 18.5) / 0.3)**2 / 2)
predicted_bump = true_jac @ bump
late_bump = np.log(plus[2] / minus[2])[fine_index] / 0.04
early_bump = np.log(plus[0] / minus[0])[fine_index // 2] / 0.04
bump_scale = np.max(np.abs(predicted_bump))
assert np.max(np.abs(late_bump - predicted_bump)) < 0.03 * bump_scale
assert np.max(np.abs(early_bump - predicted_bump)) < 0.04 * bump_scale
assert np.max(np.abs(true_jac[:, 101:])) < 1e-12

# Scan the regularization weight, starting from a constant diffusivity.
half_depth = depths[np.flatnonzero(data < np.log(0.5))[0]]
current = np.full(len(NODES), np.log((half_depth / 0.954)**2 / TIME))
current_c = None
scan = []
for lam in 10.0**np.arange(3, -3.1, -0.5):
    current, current_c, prediction, jac = invert(data, lam, current, current_c)
    a = jac / NOISE
    information = a.T @ a
    dof = np.trace(solve(information + lam * ROUGHNESS, information))
    chi2 = np.sum(((data - prediction) / NOISE)**2)
    risk = chi2 + 2 * dof - count
    scan.append((risk, lam, chi2, dof, current.copy(), current_c.copy(),
                 prediction, jac))
best = min(scan, key=lambda item: item[0])
risk, lam, chi2, dof, fitted, fitted_c, fitted_prediction, fitted_jac = best
a = fitted_jac / NOISE
information = a.T @ a
hessian = information + lam * ROUGHNESS
inverse = np.linalg.inv(hessian)
noise_std = np.sqrt(np.maximum(np.diag(inverse @ information @ inverse), 0))
total_width = np.sqrt(np.diag(inverse))
filters = eigh(information, hessian, eigvals_only=True)
assert filters.min() > -1e-6 and filters.max() < 1 + 1e-6
bias_here = -lam * inverse @ ROUGHNESS @ true_m
middle = slice(50, 99)
error_ratio = (fitted - true_m)[middle] / np.sqrt(noise_std**2 + bias_here**2)[middle]
assert np.sqrt(np.mean(error_ratio**2)) < 3
assert np.max(np.abs(np.diff(fitted[101:], n=2))) < 1e-5

# The objective rises by about one when one node is moved by its total width
# and the other nodes readjust.
base_objective = objective(fitted, fitted_prediction, data, lam)
for node in (40, 120):
    direction = inverse[:, node] / total_width[node]
    raised = []
    for sign in (-1, 1):
        trial = fitted + sign * direction
        raised.append(objective(trial, forward(trial, fitted_c)[1], data, lam))
    assert abs(np.mean(raised) - base_objective - 1) < 0.2

# Repeated nonlinear inversions test covariance, bias and influence trace.
true_a = true_jac / NOISE
true_information = true_a.T @ true_a
true_inverse = np.linalg.inv(true_information + lam * ROUGHNESS)
true_bias = -lam * true_inverse @ ROUGHNESS @ true_m
true_std = np.sqrt(np.maximum(np.diag(true_inverse @ true_information @ true_inverse), 0))
true_dof = np.trace(true_inverse @ true_information)
errors, overlaps = [], []
for _ in range(60):
    noise = rng.normal(size=count)
    result = invert(true_prediction + NOISE * noise, lam, true_m, true_c)
    errors.append(result[0] - true_m)
    overlaps.append(noise @ (result[2] - true_prediction) / NOISE)
errors, overlaps = np.array(errors), np.array(overlaps)
for node in (50, 70, 90):
    observed_std = np.std(errors[:, node], ddof=1)
    standard_error = observed_std / np.sqrt(len(errors))
    assert abs(observed_std / true_std[node] - 1) < 0.4
    assert (abs(errors[:, node].mean() - true_bias[node])
            < 5 * standard_error + 0.1 * abs(true_bias[node]))
overlap_error = np.std(overlaps, ddof=1) / np.sqrt(len(overlaps))
assert abs(overlaps.mean() - true_dof) < 4 * overlap_error + 0.1

# Amplitudes of diffusivity patterns that would change chi-squared by one if the
# response were linear; for large amplitudes the actual change can differ much.
inside = (NODES > 16.999) & (NODES < 20.001)
patterns = [(f"ripple, period {period:g} decades",
             np.where(inside, np.sin(2 * np.pi * (NODES - 17) / period), 0))
            for period in (3, 1, 0.5, 0.25)]
patterns += [("uniform shift below 1e17 cm^-3", (NODES < 17.001).astype(float)),
             ("uniform shift below 1e16 cm^-3", (NODES < 16.001).astype(float))]
pattern_results = []
for name, pattern in patterns:
    amplitude = 1 / np.linalg.norm(true_a @ pattern)
    small = min(amplitude, 0.01)
    up = forward(true_m + small * pattern, true_c)[1]
    down = forward(true_m - small * pattern, true_c)[1]
    measured = np.linalg.norm((up - down) / (2 * NOISE))
    assert abs(measured * amplitude / small - 1) < 0.05
    finite = forward(true_m + 0.1 * pattern, true_c)[1]
    finite_chi2 = np.sum(((finite - true_prediction) / NOISE)**2)
    pattern_results.append((name, amplitude, finite_chi2))

# Three physical parameters at known time: ln D0, ln Dm, ln ni.
theta = np.log([D_NEUTRAL, D_MINUS, INTRINSIC])


def physical_m(parameters):
    return np.log(effective_diffusivity(10**NODES, *np.exp(parameters)))


derivatives = np.column_stack([
    (physical_m(theta + 1e-4 * axis) - physical_m(theta - 1e-4 * axis)) / 2e-4
    for axis in np.eye(3)])
physical_results = []
for name, rows in (("full profile", np.ones(count, bool)),
                   ("C > 3e19 cm^-3 only", clean_log > np.log(0.3))):
    physical_a = true_a[rows] @ derivatives
    _, singular, vectors = np.linalg.svd(physical_a, full_matrices=False)
    marginal = np.sqrt(np.diag(np.linalg.inv(physical_a.T @ physical_a)))
    weak = vectors[-1] * np.sign(vectors[-1][np.argmax(np.abs(vectors[-1]))])
    strong = vectors[0] * np.sign(vectors[0][1])
    small = min(1 / singular[-1], 0.02)
    up = forward(physical_m(theta + small * weak), true_c)[1]
    down = forward(physical_m(theta - small * weak), true_c)[1]
    measured = np.linalg.norm(((up - down) / (2 * NOISE))[rows])
    assert abs(measured / (small * singular[-1]) - 1) < 0.1
    physical_results.append((name, marginal, strong, 1 / singular[0],
                             weak, 1 / singular[-1]))

# Rough sizes of effects omitted from the measurement and transport model.
# The temperature estimates hold the logarithmic slope of D fixed and leave out
# the change of the intrinsic carrier density with temperature. The degeneracy
# estimate covers the field factor only; the charged-defect term in D rises too,
# and by more.
activation = 4.0
boltzmann_ev = const.k / const.e
log_d_per_kelvin = activation / (boltzmann_ev * TEMPERATURE**2)
ramp_seconds = 1 / (log_d_per_kelvin * (10 / 60))
padding = 80
extended = np.concatenate((2 - clean[padding:0:-1], clean))
blurred = gaussian_filter1d(extended, 2.0 / fine_step, mode="nearest")[padding:]
plain_fit = invert(clean_log, lam, true_m, true_c)[0]
blurred_fit = invert(np.log(blurred[fine_index]), lam, true_m, true_c)[0]
blur_percent = 100 * np.max(np.abs(np.expm1((blurred_fit - plain_fit)[40:99])))
mass = 1.1 * const.m_e
band_density = 2e-6 * (2 * np.pi * mass * const.k * TEMPERATURE / const.h**2)**1.5
root = np.sqrt(SURFACE**2 + 4 * INTRINSIC**2)
filling = (SURFACE + root) / 2 / band_density


def fermi(level, order):
    return mp.re(-mp.polylog(order, -mp.exp(level)))


level = mp.findroot(lambda z: fermi(z, 1.5) - filling, (-1.5, -0.5))
degeneracy = float(fermi(level, 1.5) / fermi(level, 0.5))
assert abs(degeneracy - (1 + filling / np.sqrt(8))) < 0.02
field_ratio = SURFACE / root
degeneracy_percent = 100 * ((1 + degeneracy * field_ratio) / (1 + field_ratio) - 1)
clustered = 0.10
cluster_factor = 1 / (1 + 4 * clustered / (1 - clustered))

print(f"Inputs: T={TEMPERATURE:.2f} K, t={TIME:.0f} s, Cs={SURFACE:.0e}, "
      f"Cb={BACKGROUND*SURFACE:.0e}, ni={INTRINSIC:.0e} cm^-3")
print(f"D0={D_NEUTRAL*1e-14:.1e}, Dm={D_MINUS*1e-14:.1e} cm2/s; "
      f"log noise={NOISE:.2f}; nodes={len(NODES)}, spacing={SPACING:.2f} decade")
print(f"Readings={count}, step=2 nm, last depth={depths[-1]:.0f} nm; "
      f"half-concentration depth={half_depth:.0f} nm")
print(f"Max ln C difference: two solvers={solver_error:.4f}, "
      f"two times at equal x/sqrt(t)={similarity_error:.4f}")
print(f"Clean integral formula on the solver grid: max D error={100*integral_error:.2f} %; "
      f"noisy differences: negative D={negative_percent:.0f} %")
print(f"Largest d ln C/d ln D for uniform D change={scale:.2f}")
print("lambda (decades^3) | chi2/N | effective parameters | risk estimate")
for item in scan[::2]:
    print(f"{item[1]:.1e} | {item[2]/count:.3f} | {item[3]:.2f} | {item[0]:.2f}")
print(f"Chosen lambda={lam:.3e} decades^3; chi2/N={chi2/count:.3f}; "
      f"effective parameters={dof:.2f}; risk={risk:.2f}")
print(f"Filter factors: {np.sum(filters>0.5)} above 0.5, "
      f"{np.sum(filters<0.01)} below 0.01; nodes above Cs={np.sum(NODES>20.001)}")
print("log10 C | true D, fitted D (1e-15 cm2/s) | noise std, total width of ln D")
for node in (40, 50, 60, 70, 80, 90, 100, 120):
    print(f"{NODES[node]:.1f} | {10*np.exp(true_m[node]):.3f}, "
          f"{10*np.exp(fitted[node]):.3f} | {noise_std[node]:.4f}, {total_width[node]:.4f}")
print(f"60 repeats: noise-fit overlap={overlaps.mean():.2f} +/- {overlap_error:.2f}; "
      f"predicted={true_dof:.2f}")
print(f"At 10^18.5: repeat std of ln D={np.std(errors[:,70],ddof=1):.4f}, "
      f"predicted={true_std[70]:.4f}")
print("Pattern in ln D | linear one-sigma amplitude | chi2 for amplitude +0.1")
for name, amplitude, finite_chi2 in pattern_results:
    print(f"{name} | {amplitude:.4g} | {finite_chi2:.4g}")
print("Physical vectors are ordered (ln D0, ln Dm, ln ni), with time known")
for name, marginal, strong, strong_std, weak, weak_std in physical_results:
    print(f"{name}: marginal std=({', '.join(f'{v:.4f}' for v in marginal)})")
    print(f"  strongest=({', '.join(f'{v:.3f}' for v in strong)}), std={strong_std:.5f}")
    print(f"  weakest=({', '.join(f'{v:.3f}' for v in weak)}), std={weak_std:.4f}")
print(f"3 K error, rough Ea={activation:.1f} eV: D change="
      f"{100*np.expm1(3*log_d_per_kelvin):.1f} %")
print(f"One 10 K/min ramp: equivalent extra time={ramp_seconds:.0f} s "
      f"({100*ramp_seconds/TIME:.1f} %)")
print(f"Depth-scale error 2 %: D change={100*(1.02**2-1):.2f} %")
print(f"2 nm rms symmetric Gaussian depth broadening: largest fitted D change, 1e17 to 8e19={blur_percent:.1f} %")
print(f"Electron degeneracy at Cs: n/Nc={filling:.3f}, field-factor change="
      f"{degeneracy_percent:.1f} %")
print(f"If {100*clustered:.0f} % of surface As forms immobile 4-atom clusters: "
      f"dC_active/dC_total={cluster_factor:.3f}")
print("all tests passed")
```

Running it gives:

```
Inputs: T=1273.15 K, t=3600 s, Cs=1e+20, Cb=1e+15, ni=1e+19 cm^-3
D0=1.0e-15, Dm=1.0e-15 cm2/s; log noise=0.10; nodes=121, spacing=0.05 decade
Readings=93, step=2 nm, last depth=186 nm; half-concentration depth=82 nm
Max ln C difference: two solvers=0.0012, two times at equal x/sqrt(t)=0.0009
Clean integral formula on the solver grid: max D error=0.00 %; noisy differences: negative D=37 %
Largest d ln C/d ln D for uniform D change=12.28
lambda (decades^3) | chi2/N | effective parameters | risk estimate
1.0e+03 | 4.348 | 2.26 | 315.89
1.0e+02 | 1.484 | 2.91 | 50.86
1.0e+01 | 1.061 | 3.89 | 13.46
1.0e+00 | 1.036 | 5.40 | 14.11
1.0e-01 | 0.997 | 7.61 | 14.94
1.0e-02 | 0.947 | 10.84 | 16.76
1.0e-03 | 0.886 | 15.53 | 20.50
Chosen lambda=1.000e+01 decades^3; chi2/N=1.061; effective parameters=3.89; risk=13.46
Filter factors: 4 above 0.5, 114 below 0.01; nodes above Cs=20
log10 C | true D, fitted D (1e-15 cm2/s) | noise std, total width of ln D
17.0 | 2.015, 2.001 | 0.0783, 0.1070
17.5 | 2.048, 1.980 | 0.0337, 0.0376
18.0 | 2.154, 2.057 | 0.0221, 0.0302
18.5 | 2.510, 2.473 | 0.0209, 0.0278
19.0 | 3.789, 3.947 | 0.0191, 0.0247
19.5 | 8.215, 8.381 | 0.0125, 0.0202
20.0 | 21.983, 21.000 | 0.0251, 0.0342
21.0 | 202.000, 138.942 | 0.1070, 0.2850
60 repeats: noise-fit overlap=4.28 +/- 0.42; predicted=3.87
At 10^18.5: repeat std of ln D=0.0213, predicted=0.0208
Pattern in ln D | linear one-sigma amplitude | chi2 for amplitude +0.1
ripple, period 3 decades | 0.005454 | 309.6
ripple, period 1 decades | 0.01014 | 80.77
ripple, period 0.5 decades | 0.01794 | 21.97
ripple, period 0.25 decades | 0.03647 | 3.976
uniform shift below 1e17 cm^-3 | 1.996 | 0.00271
uniform shift below 1e16 cm^-3 | 20.66 | 2.557e-05
Physical vectors are ordered (ln D0, ln Dm, ln ni), with time known
full profile: marginal std=(0.1698, 0.2067, 0.1680)
  strongest=(0.251, 0.724, -0.643), std=0.00222
  weakest=(-0.534, 0.657, 0.532), std=0.3142
C > 3e19 cm^-3 only: marginal std=(26.4920, 250.6079, 251.6308)
  strongest=(0.084, 0.702, -0.708), std=0.02046
  weakest=(0.074, 0.704, 0.707), std=356.1204
3 K error, rough Ea=4.0 eV: D change=9.0 %
One 10 K/min ramp: equivalent extra time=210 s (5.8 %)
Depth-scale error 2 %: D change=4.04 %
2 nm rms symmetric Gaussian depth broadening: largest fitted D change, 1e17 to 8e19=0.7 %
Electron degeneracy at Cs: n/Nc=0.399, field-factor change=6.9 %
If 10 % of surface As forms immobile 4-atom clusters: dC_active/dC_total=0.692
all tests passed
```
